# The anisotropic donor equation in 4H-SiC and its dielectric scaling: a numerical check

```python
"""
Result under test (atomic units, Gaussian electrostatics):
a donor electron with masses m1, m2, m3 along x, y, z in a uniaxial medium
(eps_perp in the xy plane, eps_par along z) has potential energy
    -1/sqrt(eps_perp*eps_par*(x^2+y^2) + eps_perp^2*z^2).
With z' = sqrt(eps_perp/eps_par)*z the same energies follow from
    -1/(eps_bar*r'), eps_bar = sqrt(eps_perp*eps_par),
and masses m1, m2, M3 = m3*eps_par/eps_perp.
Ground states are found variationally in both coordinate systems, using in each
functions r^k * (angular polynomial) * exp(-kappa*r) of that system's own radius.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_A = physical_constants["Bohr radius"][0] * 1e10

# Round model parameters
m1, m2, m3 = 0.6, 0.3, 0.4
eps_perp, eps_par = 9.0, 11.0
eps_bar = np.sqrt(eps_perp * eps_par)
ratio = eps_perp / eps_par
M3 = m3 / ratio


def rotation_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


# Symmetry: average an arbitrary symmetric tensor over the point operations
arbitrary = np.array([[1.3, 0.4, -0.7], [0.4, 2.1, 0.5], [-0.7, 0.5, 3.2]])
valley_group = [np.diag(d) for d in
                ([1, 1, 1], [-1, -1, 1], [-1, 1, 1], [1, -1, 1])]
mass_form = sum(g @ arbitrary @ g.T for g in valley_group) / 4
assert np.allclose(mass_form, np.diag(np.diag(mass_form)))
assert abs(mass_form[0, 0] - mass_form[1, 1]) > 0.1
sixfold = [rotation_z(n * np.pi / 3) for n in range(6)]
eps_form = sum(g @ arbitrary @ g.T for g in sixfold) / 6
assert np.allclose(eps_form, np.diag(np.diag(eps_form)))
assert np.isclose(eps_form[0, 0], eps_form[1, 1])
assert abs(eps_form[0, 0] - eps_form[2, 2]) > 0.1

# Point-charge potential: zero divergence off the origin and flux 4*pi
X, Y, Z = sp.symbols("x y z", real=True)
P, Q = sp.symbols("p q", positive=True)
phi = 1 / sp.sqrt(P * Q * (X**2 + Y**2) + P**2 * Z**2)
D_field = [-P * sp.diff(phi, X), -P * sp.diff(phi, Y), -Q * sp.diff(phi, Z)]
divergence = sum(sp.diff(d, v) for d, v in zip(D_field, (X, Y, Z)))
assert sp.simplify(divergence) == 0
values = {P: sp.Float(eps_perp), Q: sp.Float(eps_par)}
phi_number = sp.lambdify((X, Y, Z), phi.subs(values), "numpy")
D_number = sp.lambdify((X, Y, Z), [d.subs(values) for d in D_field], "numpy")

# Quadrature grid on the sphere and along the radius
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(20)
n_phi = 24
angles = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
CT, PH = np.meshgrid(cos_nodes, angles, indexing="ij")
ST = np.sqrt(1 - CT**2)
unit = np.array([ST * np.cos(PH), ST * np.sin(PH), CT]).reshape(3, -1)
solid_weights = np.repeat(cos_weights * 2 * np.pi / n_phi, n_phi)
flux = np.sum(solid_weights * sum(d * n for d, n in zip(D_number(*unit), unit)))
assert abs(flux / (4 * np.pi) - 1) < 1e-9

t_nodes, t_weights = np.polynomial.laguerre.laggauss(12)
n_dir = unit.shape[1]
T = np.repeat(t_nodes, n_dir)
NX, NY, NZ = np.tile(unit, (1, len(t_nodes)))
N = np.array([NX, NY, NZ])


def ground_state(inverse_mass, potential_energy, kappa, degree=8, kmax=6):
    """Energy, mean squares of x, y, z, and density at the origin."""
    q = T / 2                                  # q = kappa * r
    r = q / kappa
    volume = (np.repeat(t_weights * t_nodes**2, n_dir)
              * np.tile(solid_weights, len(t_nodes)) / (2 * kappa)**3)
    root = np.sqrt(volume)
    labels = [(0, 0, k) for k in range(kmax + 1)]
    labels += [(a, d - a, k) for d in range(2, degree + 1, 2)
               for a in range(d + 1) for k in range(1, kmax + 1)]
    funcs, grads = [], []
    for a, b, k in labels:
        A = NX**a * NY**b
        dA = np.array([a * NX**max(a - 1, 0) * NY**b,
                       b * NX**a * NY**max(b - 1, 0), 0 * NX])
        gradient = kappa * (q**(k - 1.0) * ((k - a - b) * A * N + dA)
                            - q**k * A * N)
        f = root * q**k * A
        norm = np.linalg.norm(f)
        funcs.append(f / norm)
        grads.append(root * gradient / norm)
        if (a, b, k) == (0, 0, 0):
            origin_value = 1 / norm
    B = np.array(funcs).T
    G = np.array(grads).transpose(1, 2, 0)
    U, s, Vt = np.linalg.svd(B, full_matrices=False)
    keep = s > 1e-8 * s[0]
    U = U[:, keep]
    transform = Vt[keep].T / s[keep]
    G = np.array([g @ transform for g in G])
    H = U.T @ (potential_energy(*(r * N))[:, None] * U)
    for i in range(3):
        for j in range(3):
            if abs(inverse_mass[i, j]) > 1e-14:
                H += 0.5 * inverse_mass[i, j] * (G[i].T @ G[j])
    energies, vectors = np.linalg.eigh((H + H.T) / 2)
    c = vectors[:, 0]
    density = (U @ c)**2
    squares = np.array([np.sum(density * (r * n)**2) for n in N])
    contact = ((transform @ c)[0] * origin_value)**2
    return energies[0], squares, contact


def inverse_diagonal(*masses):
    return np.diag(1 / np.array(masses))


def anisotropic_energy(x, y, z):
    return -phi_number(x, y, z)


def spherical_energy(x, y, z):
    return -1 / (eps_bar * np.sqrt(x**2 + y**2 + z**2))


mu = 3 / (1 / m1 + 1 / m2 + 1 / M3)
kappa = mu / eps_bar
W_original = inverse_diagonal(m1, m2, m3)
W_scaled = inverse_diagonal(m1, m2, M3)

# Main test: original coordinates against scaled coordinates
E_orig, sq_orig, contact_orig = ground_state(W_original, anisotropic_energy, kappa)
E_scal, sq_scal, contact_scal = ground_state(W_scaled, spherical_energy, kappa)
mismatch = abs(E_orig / E_scal - 1)
assert mismatch < 1e-4
mapped_squares = sq_scal * np.array([1, 1, 1 / ratio])
assert np.allclose(sq_orig, mapped_squares, rtol=3e-3)
mapped_contact = np.sqrt(ratio) * contact_scal
assert abs(contact_orig / mapped_contact - 1) < 1e-2

# Basis convergence of the energy
E_small = ground_state(W_scaled, spherical_energy, kappa, 6, 5)[0]
assert abs(E_small / E_scal - 1) < 1e-4

# Unscaled mass and wrongly scaled mass must give visibly different energies
E_unscaled = ground_state(inverse_diagonal(m1, m2, m3), spherical_energy, kappa)[0]
E_wrong = ground_state(inverse_diagonal(m1, m2, m3 * ratio),
                       spherical_energy, kappa)[0]
assert E_scal < E_unscaled < E_wrong
assert abs(E_unscaled / E_orig - 1) > 0.01

# Solvable case, computed in original coordinates
m_equal = 0.4
m_z_special = m_equal * ratio
E_special = ground_state(inverse_diagonal(m_equal, m_equal, m_z_special),
                         anisotropic_energy, m_equal / eps_bar)[0]
E_special_formula = -m_equal / (2 * eps_perp * eps_par)
assert abs(E_special / E_special_formula - 1) < 1e-4

# One-exponential trial function: value, optimum and upper bound
E_trial = -mu / (2 * eps_bar**2)
trial = [ground_state(W_scaled, spherical_energy, f * kappa, 0, 0)[0]
         for f in (0.95, 1.0, 1.05)]
assert abs(trial[1] / E_trial - 1) < 1e-9
assert trial[1] < min(trial[0], trial[2])
assert E_scal < E_trial

# The other two valleys, with the mass tensor rotated about the c axis
E_valleys = [E_orig]
for angle in (2 * np.pi / 3, 4 * np.pi / 3):
    R = rotation_z(angle)
    E_valleys.append(ground_state(R @ W_original @ R.T,
                                  anisotropic_energy, kappa)[0])
valley_spread = max(E_valleys) - min(E_valleys)
assert valley_spread < 1e-5 * abs(E_orig)

print("MODEL INPUTS")
print(f"masses m1, m2, m3 (electron masses): {m1:.2f} {m2:.2f} {m3:.2f}")
print(f"eps_perp, eps_par (dimensionless): {eps_perp:.1f} {eps_par:.1f}")
print("SCALING")
print(f"eps_bar (dimensionless): {eps_bar:.5f}")
print(f"z'/z (dimensionless): {np.sqrt(ratio):.5f}")
print(f"scaled mass M3 (electron masses): {M3:.5f}")
print(f"products m_i*eps_i: {m1*eps_perp:.2f} {m2*eps_perp:.2f} {m3*eps_par:.2f}")
print(f"flux of D / (4 pi): {flux/(4*np.pi):.9f}")
print("GROUND-STATE ENERGY FROM THE VALLEY EDGE")
print(f"original coordinates (eV): {E_orig*HARTREE_EV:.6f}")
print(f"scaled coordinates (eV): {E_scal*HARTREE_EV:.6f}")
print(f"scaled coordinates (hartree): {E_scal:.8f}")
print(f"relative mismatch of the two: {mismatch:.1e}")
print(f"scaled, smaller basis (eV): {E_small*HARTREE_EV:.6f}")
print(f"m3 left unscaled (eV): {E_unscaled*HARTREE_EV:.6f}")
print(f"m3 scaled the wrong way (eV): {E_wrong*HARTREE_EV:.6f}")
print(f"error from unscaled m3 (percent): {100*(E_unscaled/E_scal-1):.2f}")
print("ONE-EXPONENTIAL UPPER BOUND")
print(f"mu (electron masses): {mu:.5f}")
print(f"decay length 1/kappa (angstrom): {BOHR_A/kappa:.3f}")
print(f"trial energy (eV): {E_trial*HARTREE_EV:.6f}")
print(f"trial energy above computed level (eV): {(E_trial-E_scal)*HARTREE_EV:.6f}")
print("EXTENT AND CONTACT DENSITY (DENSITY GOOD TO THREE DIGITS)")
rms_o, rms_s = np.sqrt(sq_orig) * BOHR_A, np.sqrt(sq_scal) * BOHR_A
rms_m = np.sqrt(mapped_squares) * BOHR_A
print("rms x, y, z, original (angstrom):", *(f"{v:.3f}" for v in rms_o))
print("rms x, y, z', scaled (angstrom):", *(f"{v:.3f}" for v in rms_s))
print(f"rms z mapped back from z' (angstrom): {rms_m[2]:.3f}")
print(f"|F(0)|^2, original (angstrom^-3): {contact_orig/BOHR_A**3:.4e}")
print(f"|G(0)|^2, scaled (angstrom^-3): {contact_scal/BOHR_A**3:.4e}")
print(f"|F(0)|^2 mapped from G (angstrom^-3): {mapped_contact/BOHR_A**3:.4e}")
print("SOLVABLE CASE")
print(f"m1 = m2 (electron masses): {m_equal:.2f}")
print(f"m3 required (electron masses): {m_z_special:.5f}")
print(f"computed in original coordinates (eV): {E_special*HARTREE_EV:.6f}")
print(f"closed formula (eV): {E_special_formula*HARTREE_EV:.6f}")
print("THREE VALLEYS")
print("energies (eV):", *(f"{e*HARTREE_EV:.6f}" for e in E_valleys))
print("done: every assertion held")
```

Output:

```
MODEL INPUTS
masses m1, m2, m3 (electron masses): 0.60 0.30 0.40
eps_perp, eps_par (dimensionless): 9.0 11.0
SCALING
eps_bar (dimensionless): 9.94987
z'/z (dimensionless): 0.90453
scaled mass M3 (electron masses): 0.48889
products m_i*eps_i: 5.40 2.70 4.40
flux of D / (4 pi): 1.000000000
GROUND-STATE ENERGY FROM THE VALLEY EDGE
original coordinates (eV): -0.060403
scaled coordinates (eV): -0.060403
scaled coordinates (hartree): -0.00221977
relative mismatch of the two: 4.7e-08
scaled, smaller basis (eV): -0.060403
m3 left unscaled (eV): -0.056531
m3 scaled the wrong way (eV): -0.052774
error from unscaled m3 (percent): -6.41
ONE-EXPONENTIAL UPPER BOUND
mu (electron masses): 0.42581
decay length 1/kappa (angstrom): 12.365
trial energy (eV): -0.058519
trial energy above computed level (eV): 0.001884
EXTENT AND CONTACT DENSITY (DENSITY GOOD TO THREE DIGITS)
rms x, y, z, original (angstrom): 10.631 13.874 12.706
rms x, y, z', scaled (angstrom): 10.631 13.874 11.493
rms z mapped back from z' (angstrom): 12.706
|F(0)|^2, original (angstrom^-3): 1.6931e-04
|G(0)|^2, scaled (angstrom^-3): 1.8719e-04
|F(0)|^2 mapped from G (angstrom^-3): 1.6932e-04
SOLVABLE CASE
m1 = m2 (electron masses): 0.40
m3 required (electron masses): 0.32727
computed in original coordinates (eV): -0.054972
closed formula (eV): -0.054972
THREE VALLEYS
energies (eV): -0.060403 -0.060403 -0.060403
done: every assertion held
```
